\section*{Does raising a gate voltage raise every nodal potential?}

\section{The discrete equation}

\textbf{Q.} You claim that raising a gate voltage cannot lower the computed potential at any mesh node. Electrons rush in when the gate goes up, and electrons lower the potential. Why should they never win?

\textbf{A.} That depends on how the charge is tied to the potential, so let us start from the equation. Lengths are in nm, charge is in units of $e$ and permittivity $\varepsilon$ in $e/(\mathrm{V\,nm})$. Energies are in eV, so an electron's potential energy is numerically $-\varphi$. Gauss's law for the box around node $i$ equates the outward flux of $-\varepsilon\nabla\varphi$ to the charge $Q_i$ inside. Through a face of area $A_{ij}$ between nodes a distance $\ell_{ij}$ apart, the flux is approximately
\[
-\varepsilon\,\frac{\varphi_j-\varphi_i}{\ell_{ij}}A_{ij}=T_{ij}(\varphi_i-\varphi_j),\qquad T_{ij}=T_{ji}=\frac{\varepsilon A_{ij}}{\ell_{ij}} .
\]
Contacts $c$ have prescribed potentials $V_c$ and couplings $t_{ic}$. The equation at a free node is
\begin{equation}
F_i=\sum_jT_{ij}(\varphi_i-\varphi_j)+\sum_ct_{ic}(\varphi_i-V_c)-Q_i=0 .\label{eq:F}
\end{equation}
A box cut by an oxide interface holds carriers in its silicon part alone.

\textbf{Q.} And $Q_i$?

\textbf{A.} For now it depends on $\varphi_i$ alone, with the Fermi level held fixed at zero energy. Put $\varphi=0$ where that level lies at midgap. Then
\[
n=N_c\mathcal F\!\left(\frac{\varphi-E_g/2}{kT}\right),\qquad
p=N_v\mathcal F\!\left(\frac{-\varphi-E_g/2}{kT}\right),
\]
\[
\mathcal F(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\!\frac{\sqrt x\,dx}{1+e^{x-\eta}},\qquad
\mathcal F'(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\!\sqrt x\,f(1-f)\,dx>0,
\]
where $f=1/(1+e^{x-\eta})$. As $\varphi$ rises, $n$ grows and $p$ falls. Dopant levels sink with the bands and fill with electrons, so acceptors become more negative and donors less positive. Each contribution lowers the charge:
\[
d_i\equiv-\frac{dQ_i}{d\varphi_i}\ge0 .
\]

\section{Signs of the Newton matrix}

\textbf{Q.} That is the negative feedback I was worried about.

\textbf{A.} Take one free node between a gate and a grounded contact. Differentiating \eqref{eq:F} gives $(t_g+t_0+d)\,\delta\varphi=t_g\,\delta V$. Without carriers this is a capacitive divider; as $d\to\infty$ the change tends to zero. Electrons respond to a rise of $\varphi$, so they can shrink it but cannot reverse it.

\textbf{Q.} One node proves little. With many nodes, one may rise at the expense of another.

\textbf{A.} Then look at the full matrix. With $t_i=\sum_ct_{ic}$,
\begin{equation}
J_{ij}=-T_{ij}\ (i\ne j),\qquad J_{ii}=\sum_jT_{ij}+t_i+d_i .\label{eq:J}
\end{equation}
If all couplings are non-negative, the off-diagonals are $\le0$. In row $i$ the $T_{ij}$ cancel, so the row sum is $t_i+d_i\ge0$. A matrix with non-positive off-diagonals and an inverse whose entries are all non-negative is a nonsingular M-matrix. The inverse is what remains to be shown.

Suppose $Jx\ge0$ in every row, and let the smallest component $x_k$ be negative. Row $k$ reads
\[
\sum_jT_{kj}(x_k-x_j)+(t_k+d_k)x_k\ge0 .
\]
Since $x_k\le x_j$ and $x_k<0$, every term is $\le0$. The sum can be $\ge0$ only if every term vanishes, so $t_k+d_k=0$ and each coupled neighbour has $x_j=x_k$. The neighbours are then minima too, and the argument spreads through the whole connected group of nodes. If that group contains a node with $t_i+d_i>0$, this is a contradiction, and therefore $x\ge0$.

If $Jx=0$, the result applies to $x$ and to $-x$, so $x=0$ and $J$ is invertible. Column $m$ of $J^{-1}$ solves $Jx=e_m\ge0$, with $e_m$ the unit vector, so its entries are non-negative.

\textbf{Q.} What if a group has neither a contact nor responsive carriers?

\textbf{A.} Then a constant can be added to its potential without changing any equation, and $J$ is singular. I assume that each group touches a contact or contains a node with $d_i>0$ throughout the voltage step.

\section{From a small step to a finite one}

\textbf{Q.} A Newton matrix is a linearization. A real gate step is not infinitesimal.

\textbf{A.} Let solutions $\varphi$ and $\varphi+\delta\varphi$ exist at gate voltages $V_g$ and $V_g+\Delta V$, with $\Delta V>0$ and the other contacts fixed. The change of charge is
\[
Q_i(\varphi_i+\delta\varphi_i)-Q_i(\varphi_i)=-\bar d_i\,\delta\varphi_i,\qquad
\bar d_i=\int_0^1d_i(\varphi_i+s\,\delta\varphi_i)\,ds\ge0 .
\]
Subtracting the two versions of \eqref{eq:F} gives, with no linearization,
\begin{equation}
(L+\bar D)\,\delta\varphi=t_g\,\Delta V ,\label{eq:sec}
\end{equation}
where $L$ is $J$ without the $d_i$, $\bar D$ is the diagonal matrix of the $\bar d_i$, and $t_g$ is the vector of gate couplings. The matrix has the form \eqref{eq:J}, so its inverse is non-negative and $\delta\varphi_i\ge0$ at every node.

There is an upper bound as well. The row sums of $L+\bar D$ are $t_i+\bar d_i$, so with $\mathbf 1$ the vector of ones,
\[
\left[(L+\bar D)(\Delta V\,\mathbf 1-\delta\varphi)\right]_i=\Delta V\,(t_i-t_{ig}+\bar d_i)\ge0 ,
\]
and hence $0\le\delta\varphi_i\le\Delta V$. Setting $\Delta V=0$ shows that the solution at a given voltage is unique.

\textbf{Q.} Show me a transistor.

\textbf{A.} Take a two-dimensional section of a silicon-on-insulator transistor at 300 K: 1.2 nm gate oxide, 3 nm film, 10 nm buried oxide, heavily doped source and drain, no drain bias. There are 717 free nodes, and the gate goes from 0.5 to 0.6 V. No off-diagonal of the Newton matrix is positive. The smallest row sum is zero to rounding, as expected for an oxide node away from contacts. The smallest entry of the inverse is positive, $10^{-11}$ of the largest. The nodal changes run from $1.6\times10^{-3}$ to 85 mV, inside the allowed 0 to 100 mV. These extremes depend on the mesh: with a third of the spacing the largest is 95 mV, because nodes then lie closer to the gate. Mid-channel, in the middle of the film, the potential rises by 44 mV on both meshes.

\section{A bad mesh}

\textbf{Q.} You assumed non-negative couplings. Areas and distances are positive, so is that not automatic?

\textbf{A.} It holds on a rectangular grid. On triangles the box faces run between circumcentres, and their lengths carry a sign. Take a charge-free rhombus with corners $A=(-a,0)$, $B=(a,0)$, $C=(0,b)$, $D=(0,-b)$ and $a>b$, cut along its long diagonal $AB$. The circumcentre $(0,y_0)$ of $ABC$ is equally far from $C$ and $A$:
\[
(b-y_0)^2=a^2+y_0^2\quad\Rightarrow\quad y_0=\frac{b^2-a^2}{2b}<0 ,
\]
so it lies outside the triangle. The two triangles each contribute $y_0/(2a)$ to the coupling of $A$ and $B$:
\[
\frac{T_{AB}}{\varepsilon}=\frac{y_0}{a}=\frac{b^2-a^2}{2ab}.
\]
For edge $AC$, of length $s=\sqrt{a^2+b^2}$, the midpoint is $(-a/2,b/2)$ and the unit normal towards $B$ is $(b,-a)/s$. The signed face length is
\[
\frac{\frac a2\,b-a\left(y_0-\frac b2\right)}{s}=\frac{a(b-y_0)}{s}=\frac{a\,s}{2b},
\]
using $b-y_0=s^2/(2b)$. Hence $T_{AC}=T_{AD}=\varepsilon a/(2b)$. Hold $B$ at the gate voltage $V$, ground $C$ and $D$, and leave $A$ free:
\[
\frac{\varphi_A}{V}=\frac{T_{AB}}{T_{AB}+2T_{AC}}
=\frac{(b^2-a^2)/(2ab)}{(a^2+b^2)/(2ab)}=\frac{b^2-a^2}{a^2+b^2}.
\]
For $a=2$, $b=1$ the coupling is $-0.75\,\varepsilon$ and $\varphi_A=-0.6\,V$: a falling potential made by the mesh. Cut along the short diagonal, $A$ has no coupling to $B$ and stays at ground.

\section{Quantum carriers}

\textbf{Q.} In a thin film the electrons occupy subbands. Their density at one node depends on the potential everywhere. Does your proof survive?

\textbf{A.} No. Consider a one-dimensional cut through the film, with states normalized by $\sum_i\psi_k(i)^2=1$. For each family of equivalent valleys, the electron number per area at node $i$ is
\[
s_i=\sum_kN_k\psi_k(i)^2,\qquad N_k=D\,kT\ln\!\left(1+e^{-E_k/kT}\right),
\]
with $D$ the two-dimensional density of states; the families add. A change $\delta\varphi_j$ adds $-\delta\varphi_j$ to the Hamiltonian at node $j$. First-order perturbation theory gives
\[
\delta E_k=-\psi_k(j)^2\delta\varphi_j,\qquad
\delta\psi_k(i)=-\sum_{l\ne k}\frac{\psi_l(j)\psi_k(j)}{E_k-E_l}\,\psi_l(i)\,\delta\varphi_j ,
\]
while $dN_k/dE_k=-Df_k$, with $f_k$ the Fermi occupation at $E_k$. Therefore
\[
\chi_{ij}=\frac{\partial s_i}{\partial\varphi_j}=\sum_kDf_k\,\psi_k(i)^2\psi_k(j)^2
-\sum_{k\ne l}\frac{2N_k}{E_k-E_l}\,\psi_k(i)\psi_l(i)\psi_k(j)\psi_l(j).
\]
Averaging the last sum with its copy in which $k$ and $l$ are exchanged gives
\begin{equation}
\chi_{ij}=\sum_{kl}M_{kl}\,\psi_k(i)\psi_l(i)\psi_k(j)\psi_l(j),\qquad
M_{kl}=-\frac{N_k-N_l}{E_k-E_l}\ (k\neq l),\label{eq:chi}
\end{equation}
with $M_{kk}=Df_k$. All $M_{kl}\ge0$, because $N$ falls with energy. The Newton matrix $L+\chi$ is symmetric, and
\[
x^{T}\chi x=\sum_{kl}M_{kl}\Big(\sum_i\psi_k(i)\psi_l(i)x_i\Big)^2\ge0 ,
\]
so with a contact present it is positive definite. Its off-diagonals are another matter. As the grid is refined, $\chi_{i,i+2}$ approaches $\chi_{ii}>0$ (in the middle of the 3 nm film treated below, their ratio is 0.72 at a spacing of 0.1 nm and 0.86 at 0.05 nm), while $L_{i,i+2}=0$. The sum is positive, and the matrix is not an M-matrix.

\textbf{Q.} So Schr\"odinger--Poisson solvers lose this structure altogether?

\textbf{A.} Not in their inner loop, if it freezes the wavefunctions and shifts the levels locally, using $N_k(E_k-\varphi_i+\varphi_i^{\rm old})$ at node $i$. That charge law is local and monotone, so the theorem holds for each inner solve. At the starting potential its response is $\sum_kDf_k\psi_k(i)^2$. By orthonormality this equals $\sum_j\chi_{ij}$: the frozen law moves the whole row of $\chi$ onto the diagonal.

\textbf{Q.} Losing a sufficient condition is not yet a falling potential.

\textbf{A.} Agreed. In the 3 nm film at 300 K, with the back gate at 0 V and the gate going from 1.0 to 1.1 V, the quantum Newton matrix has off-diagonals up to $+5.5\times10^{-3}\,e/(\mathrm{V\,nm^2})$ on a grid of 0.1 nm. Their size depends on the spacing, since a node of a finer grid holds less charge. Yet the front of the film rises by 30 mV and the back by 6.3 mV; local statistics give 17 and 3.5 mV. At 1.0 V the smallest sensitivity to the gate within the film is $+0.070$ V/V, at its back. These quantum values assume hard walls at both interfaces. With a barrier of 3.1 eV and an oxide mass of $0.5\,m_e$ the states penetrate the oxides, and the values become 28 mV, 4.4 mV and $+0.052$ V/V; the signs do not change. In the buried oxide the sensitivity stays positive and falls towards zero at the back gate, whose potential is fixed.

\section{When the back of the film falls}

\textbf{Q.} Then what would make a potential fall?

\textbf{A.} Suppose the lowest subband takes the added electrons. Its level moves by minus the mean $\langle\delta\varphi\rangle$ over $\psi_1^2$, so the added density is
\begin{equation}
\delta N=Df_1\langle\delta\varphi\rangle .\label{eq:fill}
\end{equation}
A large $Df_1$ pins the mean near zero. The new charge also needs a potential difference across the film. Let $z$ run from the front ($0$) to the back ($t$), keep the shape of $\psi_1$ rigid, and neglect the change of flux into the buried oxide. With $F(z)=\int_z^t\psi_1^2\,dz'$, integrating $\varepsilon\,\delta\varphi''=\delta N\,\psi_1^2$ from the back gives $\varepsilon\,\delta\varphi'=-\delta N\,F$, and so
\[
\delta\varphi(z)-\delta\varphi(t)=\frac{\delta N}{\varepsilon}\int_z^tF(z')\,dz' .
\]
Average over $\psi_1^2(z)$ and exchange the integrations. The weight in front of $z'$ is $1-F(z')$, so
\[
\langle\delta\varphi\rangle-\delta\varphi(t)=\frac{\delta N}{\varepsilon}\int_0^tF(1-F)\,dz .
\]
For $\psi_1^2=(2/t)\sin^2(\pi z/t)$ and $u=z/t$ one has $F=\tfrac12+g$, where $g=\tfrac12-u+\sin(2\pi u)/(2\pi)$. Then $F(1-F)=\tfrac14-g^2$, and
\[
\int_0^1g^2du=\frac1{12}+\frac1{2\pi^2}+\frac1{8\pi^2}=\frac1{12}+\frac5{8\pi^2},
\]
the middle term being the cross term. With \eqref{eq:fill},
\begin{equation}
\delta\varphi(t)=\delta N\left[\frac1{Df_1}-\frac t\varepsilon\left(\frac16-\frac5{8\pi^2}\right)\right].\label{eq:back}
\end{equation}
For the 3 nm film at 300 K the bracket is $1.02-0.48=+0.54\ \mathrm{V\,nm^2}$, and the back rises. For an 8 nm film at 4 K with the gate at 0.59 V it is $0.64-1.28=-0.64\ \mathrm{V\,nm^2}$.

\textbf{Q.} A rigid wavefunction is a strong assumption. Does the full calculation agree?

\textbf{A.} In sign, yes. With the back gate at 0.56 V, near flat band, and $2.1\times10^{11}\ \mathrm{cm^{-2}}$ electrons, a gate step from 0.59 to 0.60 V raises the front by 4.5 mV and lowers the back by 0.32 mV. In size the rigid estimate is too strong. At 0.59 V the mean sensitivity is 0.063 V/V, so by \eqref{eq:fill} the density grows by $0.0627/0.644\approx0.097\ \mathrm{nm^{-2}}$ per volt. Equation \eqref{eq:back} then predicts $-0.062$ V/V at the back, against $-0.035$ V/V computed. A rigid state in the full Poisson problem, which includes the flux into the buried oxide, gives $-0.054$ V/V with the computed shape and $-0.051$ V/V with the sine. So the skew of the state matters little, and most of the difference comes from its deformation, which \eqref{eq:back} omits.

Two variations at the same gate voltages support the explanation. First, replace $\chi$ in the linear response by the response of the inner-loop law, in which each node shifts the levels by its own potential instead of the mean (``wavefunctions frozen'' in the output). The back sensitivity becomes $+0.013$ V/V, as the theorem requires. The local shift does this, not the rigid state: \eqref{eq:back} has a rigid state too, and predicts a fall. A quarter of the density of states, with the equations solved anew, gives $+0.10$ V/V. The filling cost is then about four times larger and exceeds the drop of $1.28\ \mathrm{V\,nm^2}$, so \eqref{eq:back} also predicts a rise.

\section{Beside real devices}

\textbf{Q.} Would I measure that fall?

\textbf{A.} I would not promise it. A local-density estimate of the exchange potential at the density maximum of the cold film gives 7.8 meV, and its slope with density, $1.2\ \mathrm{V\,nm^2}$, exceeds the filling cost of 0.64. This bulk formula ignores screening by the gates; a quasi-two-dimensional Fock estimate that includes it gives only 3 meV, but a similar slope, $1.1\ \mathrm{V\,nm^2}$. Exchange lowers the filling cost, which favours the fall, but a correction larger than the term it corrects makes the mean-field number unreliable. Disorder, also left out, may matter at such low density. The $-0.32$ mV belongs to the Hartree model with hard walls; penetration into the oxides changes it to $-0.33$ mV. The voltages of the cold film also assume the room-temperature gap of 1.12 eV. With about 1.17 eV, closer to silicon at 4 K, the film would be empty at 0.59 V and hold only $2\times10^{10}\ \mathrm{cm^{-2}}$ at 0.60 V, and both gates must be raised by 25 mV to recover the same result.

\textbf{Q.} And the room-temperature transistor?

\textbf{A.} Its dimensions are rough values for thin-film silicon devices, with a film at the thin end. Of the two approximations to the carrier statistics tested in the one-dimensional cut, the local one costs more: at 1.0 V it gives $5.8\times10^{12}\ \mathrm{cm^{-2}}$ electrons, 44\% above the hard-wall Schr\"odinger--Poisson value of $4.0\times10^{12}$ (37\% above the $4.2\times10^{12}$ found with penetration into the oxides). Boltzmann statistics adds another 5\% to the local value. Exchange, about 29 meV, is comparable with $kT=26$ meV and is not included. At 398 K, with hard walls and the gap unchanged, the quantum back sensitivity is still positive, 0.083 V/V. The oxide field is 2.4 MV/cm, below a rough breakdown field of 10 MV/cm.

A fixed Fermi level is a good assumption against gate leakage. For a tunnelling current density $j$ fed from both ends of a channel of length $\ell$ with mobility $\mu$, the sheet current at distance $y$ from the middle is $jy$, and the Fermi-level drop is
\[
\int_0^{\ell/2}\frac{jy}{\mu eN}\,dy=\frac{j\ell^2}{8\mu eN}.
\]
With an estimated $6.5\ \mathrm{A/cm^2}$, 20 nm and $200\ \mathrm{cm^2/Vs}$ this is $2.5\times10^{-8}$ V. A drain bias does shift the quasi-Fermi levels. The theorem then covers a Poisson solve with those levels held fixed, but not the full transport solution, in which they move with the gate. Most of the values quoted here are collected in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Inputs (rough typical values)
gate oxide thickness: 1.2 nm
buried oxide thickness: 10.0 nm
thermal energy at 300 K: 25.85 meV
2D section, 3 nm film, 300 K, gate 0.5 -> 0.6 V, local statistics
free nodes: 717 
largest off-diagonal of Newton matrix: 0.0e+00 e/(V nm)
smallest row sum of Newton matrix: -6.9e-18 e/(V nm)
smallest / largest entry of inverse: 9.62e-12 
smallest nodal change: 1.585e-03 mV
largest nodal change: 85.36 mV
change in mid-channel, mid-film: 44.08 mV
Rhombus cut along its long diagonal (half-diagonals 2 and 1)
coupling across long diagonal / permittivity: -0.750 
free-corner potential per volt on gate: -0.600 V/V
1D cut, 3 nm film, 300 K, back gate 0 V, gate 1.0 -> 1.1 V
local: front change: 16.75 mV
local: back change: 3.46 mV
quantum: front change: 29.77 mV
quantum: back change: 6.31 mV
quantum: smallest nodal sensitivity: 0.0140 V/V
quantum: largest off-diagonal: 5.51e-03 e/(V nm^2)
predictor-corrector outer iterations: 7 
mean-to-back drop per density, rigid state: 0.479 V nm^2
subband filling cost per density: 1.022 V nm^2
1D cut, 8 nm film, 4 K, quantum, gate 0.59 -> 0.60 V
back-gate voltage: 0.56 V
sheet density at 0.59 V: 2.100e+11 cm^-2
front change: 4.544 mV
back change: -0.324 mV
mean sensitivity over lowest subband: 0.0627 V/V
back sensitivity: -0.0352 V/V
back sensitivity, wavefunctions frozen: 0.0127 V/V
back sensitivity, quarter density of states: 0.0999 V/V
mean-to-back drop per density, rigid state: 1.279 V nm^2
subband filling cost per density: 0.644 V nm^2
exchange potential estimate: 7.8 meV
its slope with density (lowers filling cost): 1.23 V nm^2
Size of neglected effects, 3 nm film, 300 K, gate 1.0 V
sheet density, Schrodinger-Poisson: 3.994e+12 cm^-2
sheet density, local Fermi statistics: 5.750e+12 cm^-2
sheet density, local Boltzmann statistics: 6.046e+12 cm^-2
gate-oxide field: 2.42 MV/cm
tunnelling current estimate: 6.5e+00 A/cm^2
Fermi-level drop it causes (20 nm, 200 cm2/Vs): 2.5e-08 V
exchange potential estimate: 29 meV
back sensitivity at 398 K: 0.0831 V/V
\end{verbatim}
